# Trapped oxide charge from Fowler-Nordheim voltage shifts in both polarities: verification in Python

```python
"""
Result under test: electrons trapped in an oxide between the two tunnelling
regions shift the fixed-current voltages by
    shift_plus  = +q N X / eps        (injection from silicon, gate positive)
    shift_minus = -q N (d - X) / eps  (injection from gate, gate negative)
so N = eps (shift_plus - shift_minus)/(q d),
   X = d shift_plus/(shift_plus - shift_minus).
N: areal density; X: centroid from the gate; d: oxide thickness;
eps: oxide permittivity. Working units: nm, V, eV; densities in nm^-2.
Independent road: finite-difference Poisson equation, energy-integrated WKB
current, and a root search for the voltage at fixed current.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, hbar, h_planck, m0 = const.e, const.hbar, const.h, const.m_e
eps_ox = 3.9 * const.epsilon_0
eps_si = 11.7 * const.epsilon_0
thermal = const.k * 300.0 / q                 # V
q_over_eps = q / eps_ox * 1e9                 # V nm

# Inputs of the example
d = 20.0                                      # nm
shift_plus, shift_minus = 1.10, -0.80         # V
barrier, mass_ratio = 3.1, 0.42               # eV, units of m0
current = 1e-6                                # A/cm2
gate_doping, valence_states = 1e20, 3e19      # cm^-3

cells = 2000
step = d / cells
x = np.linspace(0.0, d, cells + 1)
depths = np.linspace(0.0, 1.0, 81)            # eV below the Fermi level
kappa = np.sqrt(2 * mass_ratio * m0 * q) / hbar * 1e-9
log_target = np.log(current * 1e4)            # A/m2


def extract(plus, minus):
    total = plus - minus
    return total / (q_over_eps * d), d * plus / total


def charge_potential(density):
    """Potential of trapped electrons with both electrodes grounded."""
    bands = np.ones((3, cells - 1))
    bands[1] = -2.0
    phi = np.zeros(cells + 1)
    phi[1:-1] = solve_banded((1, 1), bands,
                             q_over_eps * density[1:-1] * step**2)
    return phi


def actions(voltage, phi, levels, image=0.0):
    """WKB exponents; exact for a barrier linear within each cell."""
    energy = (barrier - voltage * x / d - phi
              - image / np.maximum(x, step / 2))
    power = np.maximum(energy + levels[:, None], 0.0)**1.5
    pieces = np.diff(power, axis=1) / np.diff(energy)
    return 2 * kappa * step * (2 / 3) * pieces.sum(axis=1)


def log_current(voltage, phi, image=0.0):
    """Zero-temperature supply of electrons times WKB transmission."""
    s = actions(voltage, phi, depths, image)
    integral = simpson(depths * np.exp(-s), x=depths)
    return np.log(4 * np.pi * q * m0 / h_planck**3 * q**2 * integral)


def fixed_current_voltage(phi, image=0.0):
    return brentq(lambda v: log_current(v, phi, image) - log_target,
                  8.0, 25.0, xtol=1e-11)


def simulated_shifts(density, image=0.0):
    phi = charge_potential(density)
    fresh = fixed_current_voltage(np.zeros_like(x), image)
    from_silicon = fixed_current_voltage(phi[::-1], image) - fresh
    from_gate = -(fixed_current_voltage(phi, image) - fresh)
    return from_silicon, from_gate


def hump(centre, half_width):
    t = (x - centre) / half_width
    shape = np.where(np.abs(t) < 1, 1 + np.cos(np.pi * t), 0.0)
    return shape / (shape.sum() * step)


# Solution of the exercise
N, X = extract(shift_plus, shift_minus)

# Fresh oxide and the Fowler-Nordheim law
V_fresh = fixed_current_voltage(np.zeros_like(x))
F = V_fresh / d                               # V/nm
FN_B = 4 * kappa * barrier**1.5 / 3           # V/nm
FN_A = q**2 / (8 * np.pi * h_planck * mass_ratio * barrier)   # A/V2
log_FN = np.log(FN_A * (F * 1e9)**2) - FN_B / F
assert abs(log_FN - log_target) < 0.05        # linearised energy dependence
slope = (2 + FN_B / F) / F                    # d ln J / dF, nm/V
dv = 0.01
slope_numeric = d * (log_current(V_fresh + dv, 0 * x)
                     - log_current(V_fresh - dv, 0 * x)) / (2 * dv)
assert abs(slope / slope_numeric - 1) < 0.02
turning = barrier / F

# Different profiles with the same two moments; image lowering off and on
single = N * hump(X, 2.5)
fraction = (X - 8.0) / 5.0
double = N * ((1 - fraction) * hump(8.0, 1.0) + fraction * hump(13.0, 1.0))
image_strength = q / (16 * np.pi * const.epsilon_0 * 2.1) * 1e9   # V nm
results = []
for profile in (single, double):
    for image in (0.0, image_strength):
        plus, minus = simulated_shifts(profile, image)
        results.append((plus, minus))
        assert abs(plus - shift_plus) < 2e-4
        assert abs(minus - shift_minus) < 2e-4
        found_N, found_X = extract(plus, minus)
        true_N = profile.sum() * step
        true_X = (x * profile).sum() * step / true_N
        assert abs(found_N / true_N - 1) < 1e-4
        assert abs(found_X - true_X) < 2e-3

# Cathode field is unchanged and anode field rises
phi = charge_potential(single)[::-1]
V_charged = fixed_current_voltage(phi)
cathode_field = V_charged / d + (phi[1] - phi[0]) / step
anode_field = V_charged / d + (phi[-1] - phi[-2]) / step
assert abs(cathode_field - F) < 1e-5
assert abs(anode_field - F - q_over_eps * N) < 1e-5

# Weak sheet inside the tunnelling region, at constant WKB action
level = np.array([0.0])
S_fresh = actions(V_fresh, 0 * x, level)[0]
weak = 1e-4
for a in (0.5, 2.0, 3.5):
    sheet = np.zeros_like(x)
    sheet[int(round(a / step))] = weak / step
    phi = charge_potential(sheet)
    v = brentq(lambda u: actions(u, phi, level)[0] - S_fresh, 8, 25,
               xtol=1e-11)
    predicted = q_over_eps * weak * (d - a - d * (1 - a / turning)**1.5)
    assert abs((v - V_fresh) / predicted - 1) < 0.01

# Counterexample: the whole density close to silicon
a_near = 2.0
near = np.zeros_like(x)
near[cells - int(round(a_near / step))] = N / step
near_plus, near_minus = simulated_shifts(near)
near_N, near_X = extract(near_plus, near_minus)
near_weight = (1 - a_near / turning)**1.5
near_linear = q_over_eps * N * (d - a_near - d * near_weight)
assert near_N < 0.8 * N

# Depletion of the polysilicon gate during silicon injection
F_anode = F + q_over_eps * N


def displacement(field):
    return eps_ox * field * 1e9


def depletion_drop(field):
    return displacement(field)**2 / (2 * q * eps_si * gate_doping * 1e6)


def depletion_from_charge(field):
    goal = displacement(field)**2 / (2 * eps_si * q * gate_doping * 1e6)
    return brentq(lambda b: quad(lambda p: 1 - np.exp(-p / thermal),
                                 0, b)[0] - goal, 1e-4, 2.0)


poly_change = depletion_drop(F_anode) - depletion_drop(F)
poly_check = depletion_from_charge(F_anode) - depletion_from_charge(F)
assert abs(poly_change - poly_check) < 0.002


# Accumulated silicon during gate injection: classical hole layer with
# Fermi-Dirac statistics. Quantum confinement is neglected; it would raise
# the accumulation change to about 40 mV and reduce the final density
# change to about 1 percent.
def fermi_integral(order, eta):
    return quad(lambda t: t**order * expit(eta - t), 0,
                max(eta, 0) + 40, limit=200)[0] / gamma(order + 1)


def accumulation_level(field):
    ratio = (displacement(field)**2 / (2 * eps_si)
             / (q * thermal * valence_states * 1e6))
    return brentq(lambda e: fermi_integral(1.5, e) - ratio, -5, 40)


eta_after = accumulation_level(F_anode)
hole_integral = quad(lambda e: fermi_integral(0.5, e), -30, eta_after)[0]
assert abs(hole_integral / fermi_integral(1.5, eta_after) - 1) < 1e-4
accumulation_change = thermal * (eta_after - accumulation_level(F))

# Random discrete electrons in a plane at distance z from the cathode
radius = np.linspace(0, 6 * d, 3001)
images = np.arange(-200, 201)


def graininess(z):
    """Voltage by which uneven screening reduces the shift."""
    Z = z + 2 * d * images[None, :]
    field = q_over_eps / (2 * np.pi) * (
        Z / (radius[:, None]**2 + Z**2)**1.5).sum(axis=1)
    ring = 2 * np.pi * radius
    mean = simpson(field * ring, x=radius)
    assert abs(mean / (q_over_eps * (1 - z / d)) - 1) < 1e-3
    square = simpson(field**2 * ring, x=radius)
    spectrum = quad(lambda k: k * (np.sinh(k * (d - z))
                                   / np.sinh(k * d))**2, 1e-9, 5.0,
                    limit=200)[0]
    fourier = q_over_eps**2 * spectrum / (2 * np.pi)
    assert abs(square / fourier - 1) < 2e-3
    excess = np.exp(-slope * field) - 1 + slope * field
    loss = d * N / slope * simpson(excess * ring, x=radius)
    assert abs(loss / (d * N * slope * fourier / 2) - 1) < 0.2
    return loss, np.sqrt(N * fourier)


grain_silicon, spread_silicon = graininess(d - X)
grain_gate, spread_gate = graininess(X)
corrected_plus = shift_plus - poly_change + grain_silicon
corrected_minus = shift_minus + accumulation_change - grain_gate
corrected_N, corrected_X = extract(corrected_plus, corrected_minus)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Oxide thickness", d, "nm", 1)
show("Oxide relative permittivity", eps_ox / const.epsilon_0, "(none)", 1)
show("Shift, silicon injection", shift_plus, "V")
show("Shift, gate injection", shift_minus, "V")
print(f"Fixed current density: {current:.1e} A/cm2")
show("Barrier", barrier, "eV", 2)
show("Tunnelling mass", mass_ratio, "m0", 2)
show("q/eps", q_over_eps, "V nm", 4)
show("Sum of shift magnitudes", shift_plus - shift_minus, "V")
show("RESULT density N", N * 100, "1e12 cm^-2")
show("RESULT density N", N, "nm^-2", 5)
show("RESULT centroid from gate", X, "nm", 2)
show("RESULT centroid from silicon", d - X, "nm", 2)
show("Fresh oxide voltage magnitude", V_fresh, "V")
show("Cathode field", F * 10, "MV/cm")
show("Tunnelling distance", turning, "nm", 2)
show("Rise of field across charge", q_over_eps * N * 10, "MV/cm")
show("Anode field with charge", F_anode * 10, "MV/cm")
show("FN coefficient B", FN_B * 10, "MV/cm", 1)
print(f"FN coefficient A: {FN_A:.3e} A/V2")
show("FN / integrated current", np.exp(log_FN - log_target), "(ratio)")
show("FN slope dlnJ/dF", slope / 10, "per MV/cm", 2)
names = ("one hump", "one hump, image", "two clumps", "two clumps, image")
for name, (plus, minus) in zip(names, results):
    print(f"Simulated shifts, {name}: {plus:.4f} V, {minus:.4f} V")
show("Near-silicon test: distance a", a_near, "nm", 1)
show("Near-silicon weight (1-a/yt)^1.5", near_weight, "(none)")
show("Near-silicon + shift, weak-charge law", near_linear, "V")
show("Near-silicon + shift, simulated", near_plus, "V")
show("Near-silicon - shift, simulated", near_minus, "V")
show("Near-silicon apparent density", near_N * 100, "1e12 cm^-2")
show("Near-silicon apparent distance from Si", d - near_X, "nm", 2)
print(f"Gate doping: {gate_doping:.1e} cm^-3")
print(f"Valence density of states: {valence_states:.1e} cm^-3")
show("Gate depletion drop, fresh, abrupt edge", depletion_drop(F), "V")
show("Gate depletion change", poly_change * 1000, "mV", 1)
show("Accumulation change, no confinement", accumulation_change * 1000, "mV", 1)
show("Field spread at silicon", spread_silicon * 10, "MV/cm")
show("Field spread at gate", spread_gate * 10, "MV/cm")
show("Discrete-charge loss, Si injection", grain_silicon * 1000, "mV", 1)
show("Discrete-charge loss, gate injection", grain_gate * 1000, "mV", 1)
show("Corrected shift, Si injection", corrected_plus, "V")
show("Corrected shift, gate injection", corrected_minus, "V")
show("Density with estimated corrections", corrected_N * 100, "1e12 cm^-2")
show("Centroid from gate with corrections", corrected_X, "nm", 2)
show("Density change, no confinement", (corrected_N / N - 1) * 100, "percent", 1)
print("all assertions hold")
```

Running it gives:

```
Oxide thickness: 20.0 nm
Oxide relative permittivity: 3.9 (none)
Shift, silicon injection: 1.100 V
Shift, gate injection: -0.800 V
Fixed current density: 1.0e-06 A/cm2
Barrier: 3.10 eV
Tunnelling mass: 0.42 m0
q/eps: 4.6398 V nm
Sum of shift magnitudes: 1.900 V
RESULT density N: 2.048 1e12 cm^-2
RESULT density N: 0.02048 nm^-2
RESULT centroid from gate: 11.58 nm
RESULT centroid from silicon: 8.42 nm
Fresh oxide voltage magnitude: 15.185 V
Cathode field: 7.593 MV/cm
Tunnelling distance: 4.08 nm
Rise of field across charge: 0.950 MV/cm
Anode field with charge: 8.543 MV/cm
FN coefficient B: 241.6 MV/cm
FN coefficient A: 1.184e-06 A/V2
FN / integrated current: 1.030 (ratio)
FN slope dlnJ/dF: 4.45 per MV/cm
Simulated shifts, one hump: 1.1000 V, -0.8000 V
Simulated shifts, one hump, image: 1.1000 V, -0.8000 V
Simulated shifts, two clumps: 1.1000 V, -0.8000 V
Simulated shifts, two clumps, image: 1.1000 V, -0.8000 V
Near-silicon test: distance a: 2.0 nm
Near-silicon weight (1-a/yt)^1.5: 0.364 (none)
Near-silicon + shift, weak-charge law: 1.018 V
Near-silicon + shift, simulated: 0.986 V
Near-silicon - shift, simulated: -0.190 V
Near-silicon apparent density: 1.267 1e12 cm^-2
Near-silicon apparent distance from Si: 3.23 nm
Gate doping: 1.0e+20 cm^-3
Valence density of states: 3.0e+19 cm^-3
Gate depletion drop, fresh, abrupt edge: 0.207 V
Gate depletion change: 55.1 mV
Accumulation change, no confinement: 16.3 mV
Field spread at silicon: 0.140 MV/cm
Field spread at gate: 0.086 MV/cm
Discrete-charge loss, Si injection: 80.7 mV
Discrete-charge loss, gate injection: 31.9 mV
Corrected shift, Si injection: 1.126 V
Corrected shift, gate injection: -0.816 V
Density with estimated corrections: 2.092 1e12 cm^-2
Centroid from gate with corrections: 11.60 nm
Density change, no confinement: 2.2 percent
all assertions hold
```
